# Häser–Ahlrichs screening of two-electron integrals: derivations and error bounds: a numerical check

```python
"""Density-weighted (Haser-Ahlrichs) screening, SI units.
Tests: Gaussian representation of the Coulomb form, positivity, Schwarz bound,
orbit weights, six-block scatter vs the defining sum and PySCF J/K, term bound,
need for the weights, accumulated error bounds, incremental Fock build."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from pyscf import gto, scf, lib
lib.num_threads(1)
a0 = sc.physical_constants['Bohr radius'][0]
kappa = sc.e**2/(4*np.pi*sc.epsilon_0)
Eh = kappa/a0
assert abs(Eh/sc.physical_constants['Hartree energy'][0]-1) < 1e-8
print(f"kappa = {kappa:.6e} J m, a0 = {a0:.6e} m, Eh = {Eh:.6e} J")
# slack: the integral library drops primitive products below about exp(-60)
slack = 1e-11*Eh

# --- step 1: t-representation for four primitive s functions (SI) ---
ex = np.array([0.5, 0.8, 1.1, 0.3])/a0**2
ce = np.array([[0, 0, 0], [0, 0, 1.4], [2.0, 0, 0.5], [1.0, 1.5, 0]])*a0
def pair(i, j):
    p = ex[i]+ex[j]
    K = (4*ex[i]*ex[j]/np.pi**2)**0.75*np.exp(-ex[i]*ex[j]/p*np.sum((ce[i]-ce[j])**2))
    return p, K, (ex[i]*ce[i]+ex[j]*ce[j])/p
def eri_t(i, j, k, l):
    p, K1, P = pair(i, j); q, K2, Qc = pair(k, l); R2 = np.sum((P-Qc)**2)
    def f(u):
        t = u/a0; mp_, mq = 2*t*t*p/(p+2*t*t), 2*t*t*q/(q+2*t*t)
        ff = K1*K2*(np.pi/(p+2*t*t))**1.5*(np.pi/(q+2*t*t))**1.5 \
            * (np.pi/(mp_+mq))**1.5*np.exp(-mp_*mq/(mp_+mq)*R2)
        return (4*t*t/np.pi)**1.5*ff
    return kappa*2/np.sqrt(np.pi)/a0*quad(f, 0, np.inf, epsabs=0, epsrel=1e-11)[0]
m4 = gto.M(atom=[(f'H{i+1}', tuple(ce[i]/a0)) for i in range(4)], unit='Bohr', verbose=0,
           basis={f'H{i+1}': [[0, [ex[i]*a0**2, 1.0]]] for i in range(4)})
e4 = m4.intor('int2e')*Eh
for q4 in [(0, 1, 2, 3), (0, 1, 0, 1), (2, 3, 2, 3)]:
    assert abs(eri_t(*q4)/e4[q4]-1) < 1e-8
print(f"s-test (12|34): t-quadrature {eri_t(0,1,2,3):.6e} J, library {e4[0,1,2,3]:.6e} J")

# --- H2S3 / STO-3G ---
rSS, rSH = 205e-12, 134e-12
aSSS, aSSH, dih = np.radians([107.0, 98.0, 88.0])
def place(a, b, c, r, th, ph):
    bc = (c-b)/np.linalg.norm(c-b)
    nv = np.cross(b-a, bc); nv /= np.linalg.norm(nv)
    return c+r*(-np.cos(th)*bc+np.sin(th)*(np.cos(ph)*np.cross(nv, bc)+np.sin(ph)*nv))
Sa = rSS*np.array([-np.sin(aSSS/2), np.cos(aSSS/2), 0]); Sb = np.zeros(3)
Sc = Sa*np.array([-1, 1, 1])
xyz = [place(Sc, Sb, Sa, rSH, aSSH, dih), Sa, Sb, Sc, place(Sa, Sb, Sc, rSH, aSSH, dih)]
mol = gto.M(atom=[(s, tuple(x/a0)) for s, x in zip('HSSSH', xyz)], unit='Bohr',
            basis='sto-3g', verbose=0)
print("H2S3 STO-3G: SS 205 pm, SH 134 pm, SSS 107, SSH 98, dihedral 88 deg")
n, ns, loc = mol.nao, mol.nbas, mol.ao_loc_nr()
sl = [slice(loc[i], loc[i+1]) for i in range(ns)]
sh = np.repeat(np.arange(ns), np.diff(loc))
al = mol.ao_labels(fmt=False)
name = [f"{al[loc[i]][1]}{al[loc[i]][0]+1} {al[loc[i]][2]}" for i in range(ns)]
eri = mol.intor('int2e')*Eh
S = mol.intor('int1e_ovlp'); h = (mol.intor('int1e_kin')+mol.intor('int1e_nuc'))*Eh
def gdef(T, D, s=-1.0):   # defining ordered sum
    return 2*np.einsum('abcd,cd->ab', T, D)+s*np.einsum('acbd,cd->ab', T, D)

# own SCF with DIIS, keeping every density
sv, U = np.linalg.eigh(S); X = U/np.sqrt(sv); nocc = mol.nelectron//2
D = 0.5*np.asarray(scf.hf.init_guess_by_minao(mol)); Ds = [D]; Fs = []; Rs = []
for it in range(60):
    F = (h+gdef(eri, D))/Eh; r = X.T@(F@D@S-S@D@F)@X
    if np.abs(r).max() < 1e-7: break
    Fs = (Fs+[F])[-8:]; Rs = (Rs+[r])[-8:]; m = len(Fs)
    Bm = -np.ones((m+1, m+1)); Bm[m, m] = 0
    Bm[:m, :m] = [[np.sum(x*y) for y in Rs] for x in Rs]
    Bm[:m, :m] /= Bm[:m, :m].diagonal().max()
    c = np.linalg.lstsq(Bm, np.r_[np.zeros(m), -1.0], rcond=1e-14)[0][:m]
    C = X@np.linalg.eigh(X.T@sum(x*y for x, y in zip(c, Fs))@X)[1][:, :nocc]
    D = C@C.T; Ds.append(D)
assert np.abs(r).max() < 1e-7
G = gdef(eri, D)
vj, vk = scf.hf.get_jk(mol, D, hermi=1)
assert np.abs(G-(2*vj-vk)*Eh).max() < 1e-9*Eh
Etot = np.sum(D*(2*h+G))+mol.energy_nuc()*Eh
print(f"N = {n}, shells = {ns}, electrons = {mol.nelectron}, SCF densities = {len(Ds)}")
print(f"E(RHF) = {Etot:.8e} J, max|G| = {np.abs(G).max():.4e} J")

# --- steps 1-2: positivity and Schwarz ---
ev = np.linalg.eigvalsh(eri.reshape(n*n, n*n))
assert ev[0] > -1e-12*ev[-1]
Qf = np.sqrt(np.abs(np.einsum('abab->ab', eri)))
QQf = Qf[:, :, None, None]*Qf[None, None]
assert np.all(np.abs(eri) <= QQf*(1+1e-10)+slack)
def blockmax(A):
    return np.array([[np.abs(A[a, b]).max() for b in sl] for a in sl])
Q = blockmax(Qf); QQ = Q[:, :, None, None]*Q[None, None]
print(f"largest Q_MN = {Q.max():.4e} J^0.5, smallest Q_MN = {Q.min():.3e} J^0.5")
def dmax(b, wJ=4.0):
    z = np.zeros(b.shape*2)
    return np.maximum.reduce([z+wJ*b[:, :, None, None], z+wJ*b[None, None],
        z+b[:, None, :, None], z+b[:, None, None, :],
        z+b[None, :, :, None], z+b[None, :, None, :]])
def expand(A): return A[np.ix_(sh, sh, sh, sh)]

# --- steps 3-4: unique quartets and six-block scatter ---
prs = [(M, N) for M in range(ns) for N in range(M+1)]
uq = [prs[i]+prs[j] for i in range(len(prs)) for j in range(i+1)]
ui = tuple(np.array(uq).T)
wt = [0.5**((M == N)+(K == L)+((M, N) == (K, L))) for M, N, K, L in uq]
assert abs(8*sum(wt)-ns**4) < 1e-9
print(f"unique shell quartets = {len(uq)}, sum 8w = {8*sum(wt):.0f} = shells^4")
def scatter(D, tau):
    A = np.zeros((n, n)); b = blockmax(D)
    for (M, N, K, L), w in zip(uq, wt):
        d = max(4*b[M, N], 4*b[K, L], b[M, K], b[M, L], b[N, K], b[N, L])
        if Q[M, N]*Q[K, L]*d < tau: continue
        i, j, k, l = sl[M], sl[N], sl[K], sl[L]; I = w*eri[i, j, k, l]
        A[i, j] += 4*np.einsum('ijkl,kl->ij', I, D[k, l])
        A[k, l] += 4*np.einsum('ijkl,ij->kl', I, D[i, j])
        A[i, k] -= np.einsum('ijkl,jl->ik', I, D[j, l])
        A[i, l] -= np.einsum('ijkl,jk->il', I, D[j, k])
        A[j, k] -= np.einsum('ijkl,il->jk', I, D[i, l])
        A[j, l] -= np.einsum('ijkl,ik->jl', I, D[i, k])
    return A+A.T
assert np.abs(scatter(D, 0.0)-G).max() < slack

# --- step 5: every true term lies under the shell estimate ---
b = blockmax(D); est = QQ*dmax(b)
term = np.abs(eri)*dmax(np.abs(D))
assert np.all(term <= expand(est)*(1+1e-10)+8*slack)

# --- step 6: counterexamples from the defining sum ---
def drop(q4, pairD):
    M, N, K, L = q4; mk = np.zeros((ns,)*4)
    for x, y in [(M, N), (N, M)]:
        for z, u in [(K, L), (L, K)]:
            mk[x, y, z, u] = mk[z, u, x, y] = 1
    T = np.zeros((n, n)); T[loc[pairD[0]], loc[pairD[1]]] = T[loc[pairD[1]], loc[pairD[0]]] = 1
    return gdef(eri*expand(mk), T)
s1, s2, s3 = name.index('S2 3s'), name.index('H1 1s'), name.index('S3 3s')
g = drop((s1, s2, s1, s2), (s1, s2))[loc[s1], loc[s2]]
assert abs(g/Q[s1, s2]**2-3) < 1e-12
print(f"mu=S2 3s, nu=H1 1s: Q^2 = {Q[s1,s2]**2:.5e} J, lost G = {g:.5e} J (3Q^2)")
g = drop((s1, s2, s1, s3), (s2, s3))[loc[s1], loc[s1]]
I0 = eri[loc[s1], loc[s2], loc[s1], loc[s3]]
assert abs(g/I0+2) < 1e-12
print(f"sigma=S3 3s: I = {I0:.5e} J, lost G_mumu = {g:.5e} J (-2I)")

# --- step 7: accumulated errors ---
def screen(Dm, tau):
    skip = QQ*dmax(blockmax(Dm)) < tau; mk = expand(skip).astype(float)
    lost = gdef(eri*mk, Dm); B = gdef(QQf*mk, np.abs(Dm), +1.0)
    cnt = tau*(0.5*mk.sum(axis=(2, 3))+mk.sum(axis=(1, 3)))
    assert np.all(np.abs(lost) <= B+slack) and np.all(B <= cnt*(1+1e-12))
    assert cnt.max() <= 1.5*n*n*tau and np.abs(lost-lost.T).max() < slack
    return int(skip[ui].sum()), lost, B, cnt
for tau in [1e-22, 1e-24, 1e-26]:
    k, lost, B, cnt = screen(D, tau)
    assert np.abs(G-scatter(D, tau)-lost).max() < slack
    dE, dEb = np.sum(D*lost), np.sum(np.abs(D)*B)
    assert abs(dE) <= dEb+slack
    print(f"tau = {tau:.0e} J ({tau/Eh:.2e} Eh): skipped weighted {k}, "
          f"unweighted {int((QQ*dmax(b,1.0) < tau)[ui].sum())}, Schwarz only {int((QQ < tau)[ui].sum())}")
    print(f"  max|dG| {np.abs(lost).max():.3e} J, max B {B.max():.3e} J, "
          f"count bound {cnt.max():.3e} J, 1.5N^2 tau {1.5*n*n*tau:.3e} J")
    print(f"  |dE| {abs(dE):.3e} J, bound {dEb:.3e} J")

# --- one quartet in full ---
tau = 1e-26
cand = [q for q in uq if len(set(q)) == 4 and QQ[q] >= tau > est[q]]
assert cand
M, N, K, L = q = max(cand, key=lambda x: QQ[x])
blk = (sl[M], sl[N], sl[K], sl[L])
print(f"quartet ({name[M]}, {name[N]} | {name[K]}, {name[L]}), tau = {tau:.0e} J, w = 1")
print(f"  Q_MN = {Q[M,N]:.4e} J^0.5, Q_KL = {Q[K,L]:.4e} J^0.5, product = {QQ[q]:.4e} J")
print(f"  D_MN = {b[M,N]:.4e}, D_KL = {b[K,L]:.4e}, D_MK = {b[M,K]:.4e}")
print(f"  D_ML = {b[M,L]:.4e}, D_NK = {b[N,K]:.4e}, D_NL = {b[N,L]:.4e}")
print(f"  4D_MN = {4*b[M,N]:.4e}, 4D_KL = {4*b[K,L]:.4e}, d = {est[q]/QQ[q]:.4e}")
print(f"  estimate QQd = {est[q]:.4e} J, true max|I| = {np.abs(eri[blk]).max():.4e} J")
print(f"  true largest term = {term[blk].max():.4e} J")
assert term[blk].max() <= est[q]

# --- step 8: incremental build ---
Gacc = np.zeros((n, n)); Bacc = np.zeros((n, n)); prev = np.zeros((n, n)); ks = []
print(f"incremental build, tau = {tau:.0e} J")
for i, Di in enumerate(Ds):
    dD = Di-prev; prev = Di
    k, lost, B, _ = screen(dD, tau)
    Gacc += gdef(eri, dD)-lost; Bacc += B; ks.append(k)
    err = np.abs(Gacc-gdef(eri, Di))
    assert np.all(err <= Bacc+slack)
    if i < 12 or i == len(Ds)-1:
        print(f"  build {i}: max|dD| {np.abs(dD).max():.2e}, skipped {k} ({100*k/len(uq):.1f} %),"
              f" err {err.max():.2e} J, bound {Bacc.max():.2e} J")
assert ks[-1] > ks[0]
print("ALL CHECKS PASSED")
```

Printed output:

```
kappa = 2.307078e-28 J m, a0 = 5.291772e-11 m, Eh = 4.359745e-18 J
s-test (12|34): t-quadrature 3.862536e-19 J, library 3.862536e-19 J
H2S3 STO-3G: SS 205 pm, SH 134 pm, SSS 107, SSH 98, dihedral 88 deg
N = 29, shells = 17, electrons = 50, SCF densities = 10
E(RHF) = -5.14743691e-15 J, max|G| = 1.9396e-16 J
largest Q_MN = 6.4909e-09 J^0.5, smallest Q_MN = 0.000e+00 J^0.5
unique shell quartets = 11781, sum 8w = 83521 = shells^4
mu=S2 3s, nu=H1 1s: Q^2 = 4.01445e-19 J, lost G = 1.20434e-18 J (3Q^2)
sigma=S3 3s: I = 1.10517e-19 J, lost G_mumu = -2.21033e-19 J (-2I)
tau = 1e-22 J (2.29e-05 Eh): skipped weighted 5968, unweighted 6218, Schwarz only 5595
  max|dG| 3.424e-22 J, max B 2.102e-21 J, count bound 1.103e-19 J, 1.5N^2 tau 1.261e-19 J
  |dE| 9.683e-22 J, bound 6.182e-21 J
tau = 1e-24 J (2.29e-07 Eh): skipped weighted 4431, unweighted 4527, Schwarz only 4136
  max|dG| 1.501e-24 J, max B 1.593e-23 J, count bound 9.835e-22 J, 1.5N^2 tau 1.261e-21 J
  |dE| 3.832e-24 J, bound 2.895e-23 J
tau = 1e-26 J (2.29e-09 Eh): skipped weighted 3640, unweighted 3700, Schwarz only 3514
  max|dG| 1.721e-26 J, max B 1.430e-25 J, count bound 9.275e-24 J, 1.5N^2 tau 1.262e-23 J
  |dE| 5.748e-27 J, bound 2.742e-25 J
quartet (S4 3s, S2 2s | S3 1s, H1 1s), tau = 1e-26 J, w = 1
  Q_MN = 2.6683e-13 J^0.5, Q_KL = 1.5138e-12 J^0.5, product = 4.0392e-25 J
  D_MN = 4.0648e-04, D_KL = 1.4717e-03, D_MK = 5.2093e-03
  D_ML = 6.6255e-03, D_NK = 3.3434e-04, D_NL = 2.2588e-02
  4D_MN = 1.6259e-03, 4D_KL = 5.8869e-03, d = 2.2588e-02
  estimate QQd = 9.1236e-27 J, true max|I| = 4.4013e-26 J
  true largest term = 9.9416e-28 J
incremental build, tau = 1e-26 J
  build 0: max|dD| 1.20e+00, skipped 3712 (31.5 %), err 2.55e-26 J, bound 1.17e-25 J
  build 1: max|dD| 4.00e-01, skipped 3835 (32.6 %), err 1.40e-26 J, bound 2.85e-25 J
  build 2: max|dD| 8.29e-02, skipped 4088 (34.7 %), err 1.73e-26 J, bound 3.73e-25 J
  build 3: max|dD| 1.19e-02, skipped 4335 (36.8 %), err 3.57e-26 J, bound 4.59e-25 J
  build 4: max|dD| 2.24e-03, skipped 4741 (40.2 %), err 3.47e-26 J, bound 7.33e-25 J
  build 5: max|dD| 7.68e-04, skipped 5253 (44.6 %), err 4.17e-26 J, bound 9.92e-25 J
  build 6: max|dD| 1.65e-04, skipped 5793 (49.2 %), err 4.06e-26 J, bound 1.21e-24 J
  build 7: max|dD| 4.63e-05, skipped 6607 (56.1 %), err 4.85e-26 J, bound 1.30e-24 J
  build 8: max|dD| 1.47e-05, skipped 7343 (62.3 %), err 4.57e-26 J, bound 1.38e-24 J
  build 9: max|dD| 1.59e-06, skipped 8646 (73.4 %), err 7.91e-26 J, bound 1.42e-24 J
ALL CHECKS PASSED
```
